# Effective interface rate constant of a reactive layer in thermal oxidation

In the thermal oxidation of silicon, oxidant molecules cross the oxide already grown and react near the semiconductor. A simple growth model places this reaction on a sharp plane and gives it one rate constant. Here the reaction is instead spread over a thin layer, and the problem is to find which rate constant the layer presents to the oxide outside it.

The layer occupies $0<x<w$, with inert oxide at $x<0$ and the semiconductor at $x>w$. The oxidant has concentration $C(x)$ and uniform diffusivity $D$ in the layer. It is consumed at the rate $KC$ per unit volume, with $K$ uniform. This first-order law assumes a dilute oxidant and reaction partners held at a fixed, uniform density; parts (f) and (h) return to this idealisation. The flux $J$ is positive towards the semiconductor, which no oxidant enters. The state is steady, and the motion of the layer is neglected until its size can be estimated.

The effective rate constant $k$ is defined by $J(0)=k\,C(0)$, with $C(0)$ taken just inside the layer. It has the dimension of a velocity. The algebra holds in atomic units and, since no dimensional constants appear, in any other consistent units.

The numerical example has round model parameters in the regime of dry thermal oxidation of silicon at 1273 K and 760 Torr: $w=1$ nm, $D=8000$ nm²/s and $K=12500$ s⁻¹. These three values are chosen, not measured. Further values are listed in the numerical output.

## (a) Find the concentration profile

**Question.** Derive the equation for $C(x)$ and solve it for a given entrance concentration $C(0)=C_0$.

**Solution.** In a steady state, what enters a slice of thickness $dx$ either leaves it or is consumed in it:
$$J(x)-J(x+dx)=KC\,dx\quad\Rightarrow\quad J'=-KC .$$
Fick's law is $J=-DC'$. Differentiating it gives $J'=-DC''$, so
$$DC''=KC,\qquad C''=q^2C,\qquad q=\sqrt{K/D}.$$
It is convenient to measure distance from the back face. The general solution is
$$C=A\cosh[q(w-x)]+B\sinh[q(w-x)] .$$
Its derivative is
$$C'=-qA\sinh[q(w-x)]-qB\cosh[q(w-x)] .$$
No oxidant crosses the back face, so $C'(w)=-qB=0$ and $B=0$. The entrance condition $A\cosh(qw)=C_0$ then fixes $A$. With $\varphi=qw$,
$$C(x)=C_0\,\frac{\cosh[q(w-x)]}{\cosh\varphi}.$$

The length $1/q=\sqrt{D/K}$ is the distance over which diffusion and consumption compete, and $\varphi$ is the layer width in units of it. In the example $1/q=0.80$ nm and $\varphi=1.25$. The concentration at the back face is $C(w)/C_0=1/\cosh\varphi=0.53$, so the far part of the layer is noticeably starved but still at work.

## (b) Find the effective rate constant

**Question.** Calculate $k$, confirm that the entering flux equals the total consumption, and find the share consumed in the front half of the layer.

**Solution.** Fick's law applied to the profile gives
$$J(x)=-DC'(x)=Dq\,C_0\,\frac{\sinh[q(w-x)]}{\cosh\varphi}.$$
The minus sign of Fick's law cancels the one from differentiating $w-x$. Since $Dq=D\sqrt{K/D}=\sqrt{DK}$, setting $x=0$ and dividing by $C_0$ yields
$$\boxed{k=\sqrt{DK}\,\tanh\!\left(w\sqrt{K/D}\right)}$$

The total consumption per unit area is
$$\int_0^w KC\,dx=\frac{KC_0}{\cosh\varphi}\left[-\frac{\sinh[q(w-x)]}{q}\right]_0^w=\frac{K}{q}\,C_0\tanh\varphi .$$
Because $K/q=\sqrt{DK}$, this equals $kC_0$, as conservation requires.

The flux still present at $x=w/2$ is what the back half consumes. The front half therefore takes the fraction
$$1-\frac{J(w/2)}{J(0)}=1-\frac{\sinh(\varphi/2)}{\sinh\varphi}.$$

For the example, $\sqrt{DK}=\sqrt{8000\times12500}=10000$ nm/s and $\tanh1.25=0.8483$, so
$$k=10000\times0.8483\approx8483\ \text{nm/s}.$$
This is $3.88\times10^{-12}$ atomic units of velocity. Direct numerical integration of $J=-DC'$ and $J'=-KC$ from the back face to the entrance gives the same value, 8482.8 nm/s. The front half of the layer consumes 58% of the oxidant.

## (c) Examine thin and thick layers

**Question.** Find $k$ for $\varphi\ll1$ and $\varphi\gg1$, each with its leading correction, and interpret the results.

**Solution.** For small $\varphi$, $\tanh\varphi=\varphi-\varphi^3/3+2\varphi^5/15-\dots$. Since $\sqrt{DK}\,\varphi=\sqrt{DK}\,w\sqrt{K/D}=Kw$,
$$k=Kw\left(1-\frac{\varphi^2}{3}+\frac{2\varphi^4}{15}-\dots\right).$$
To leading order the concentration is uniform, the whole layer works, and $D$ drops out. The first correction describes the onset of starvation. As a test, integration at $\varphi=0.05$ gives $(1-k/Kw)/\varphi^2=0.3330$. The series predicts $1/3-2\varphi^2/15=0.3330$.

For large $\varphi$,
$$\tanh\varphi=\frac{1-e^{-2\varphi}}{1+e^{-2\varphi}}\approx1-2e^{-2\varphi},\qquad k\approx\sqrt{DK}\left(1-2e^{-2\varphi}\right).$$
The oxidant now dies out within a few lengths $1/q$, and extra width hardly matters. At $\varphi=4$ integration gives a relative deficit below $\sqrt{DK}$ of $6.71\times10^{-4}$, in agreement with $2e^{-8}$.

The example lies between these regimes. The thin-layer value $Kw=12500$ nm/s exceeds $k$ by 47% of $k$, and the thick-layer value exceeds it by 18%. If $D$ is raised to the bulk-oxide value $7\times10^5$ nm²/s with $K$ and $w$ held fixed, $k$ becomes 12426 nm/s, close to $Kw$. A measured $k$ alone is one number and cannot determine $K$, $D$ and $w$ separately.

## (d) Let the back face react

**Question.** Suppose that the semiconductor surface itself consumes oxidant, with $J(w)=k_bC(w)$. How does $k$ change?

**Solution.** Both terms of the general solution are now needed. Write $Q=\sqrt{DK}$ and $t=\tanh\varphi$. From the derivative in (a),
$$J=-DC'=Q\{A\sinh[q(w-x)]+B\cosh[q(w-x)]\}.$$
At $x=w$ we have $C=A$ and $J=QB$, so $B=k_bA/Q$. At $x=0$,
$$k=\frac{J(0)}{C(0)}=Q\,\frac{A\sinh\varphi+B\cosh\varphi}{A\cosh\varphi+B\sinh\varphi}.$$
Dividing numerator and denominator by $A\cosh\varphi$, inserting $B/A$, and multiplying both by $Q$ gives
$$k=Q\,\frac{t+k_b/Q}{1+k_bt/Q}=Q\,\frac{k_b+Qt}{Q+k_bt}.$$

For $k_b=0$ this returns $Q\tanh\varphi$. For $k_b\to\infty$, a perfectly absorbing face, it becomes $Q\coth\varphi$, which is 11789 nm/s in the example. For any $k_b<Q$ the addition formula for $\tanh$ rewrites the result as $k=Q\tanh[\varphi+\operatorname{artanh}(k_b/Q)]$: a weakly reactive face acts like extra width, and the unshifted $\tanh\varphi$ belongs to the closed face. For $k_b=Q$ the result is $k=Q$ at any width, because the face then draws the same flux as an endless continuation of the layer would.

A weakly reactive face with $k_b=1000$ nm/s gives
$$k=10000\times\frac{1000+8483}{10000+848}\approx8740\ \text{nm/s},$$
which is 3.0% above the closed-face value.

## (e) Join the layer to the growing oxide

**Question.** Inert oxide of thickness $X$ and diffusivity $D_{ox}$ covers the layer. Its outer edge is held at concentration $C^*$. The layer dissolves $S$ times as much oxidant as the oxide. Find the flux and the growth velocity.

**Solution.** Nothing is consumed in the inert oxide, so its flux is uniform and its profile linear. Let $C_i$ be the concentration on the oxide side of the junction. Then
$$J=\frac{D_{ox}(C^*-C_i)}{X},\qquad J=kC(0)=kSC_i .$$
Solving each relation for a concentration gives $C^*-C_i=JX/D_{ox}$ and $C_i=J/(Sk)$. Their sum is
$$C^*=J\left(\frac{X}{D_{ox}}+\frac{1}{Sk}\right),\qquad J=\frac{C^*}{X/D_{ox}+1/(Sk)} .$$
Seen from the oxide, the layer acts as a sharp interface with rate constant $Sk$. If unit volume of oxide incorporates $N$ oxidant molecules, the oxide thickens at $v=J/N$.

Take $S=1$, $X=50$ nm and the rough values $D_{ox}=7\times10^5$ nm²/s, $C^*=5\times10^{-5}$ nm⁻³ and $N=22$ nm⁻³. The two resistances are $X/D_{ox}=7.14\times10^{-5}$ s/nm and $1/k=1.179\times10^{-4}$ s/nm. Hence
$$J=\frac{5\times10^{-5}}{1.893\times10^{-4}}=0.264\ \text{nm}^{-2}\text{s}^{-1},\qquad v=\frac{0.264}{22}=0.0120\ \text{nm/s},$$
or 0.72 nm/min. The interface supplies 62% of the total resistance. The two resistances become equal at $X=D_{ox}/k=82.5$ nm; in thicker oxide, diffusion through the oxide is the larger one.

## (f) Justify the steady state

**Question.** How fast does the layer reach its steady profile, and is this fast enough while the oxide grows?

**Solution.** Let $u(x,t)$ be the deviation from the steady profile at fixed $C(0)$. It obeys
$$\partial_tu=D\,\partial_x^2u-Ku,\qquad u(0,t)=0,\qquad \partial_xu(w,t)=0 .$$
The functions $\sin[(n+\tfrac12)\pi x/w]$, $n=0,1,2,\dots$, satisfy both boundary conditions. Inserting one of them multiplied by $e^{-\lambda_nt}$ gives
$$\lambda_n=K+D\left[\frac{(n+\frac12)\pi}{w}\right]^2 .$$
The slowest rate is $\lambda_0=K+D(\pi/2w)^2$, and in the example $1/\lambda_0=31$ μs. The diffusion time scale of the inert oxide is longer, $X^2/D_{ox}=3.6$ ms. Growing one layer width takes $w/v=83$ s, so both regions follow the growth quasi-steadily.

The moving interface also causes a drift of the oxide relative to the layer. Its weight against diffusion is $vw/D=1.5\times10^{-6}$. Including it in the integration as a uniform speed $v$, with $J=-DC'-vC$, changes $k$ by a relative amount of $-5\times10^{-7}$, which is negligible for the transport of oxidant. It is not negligible for the reaction partners. In the time $w/v$ the layer takes up $Jw/v=Nw$ molecules per unit area, the amount built into a slab of oxide of width $w$ (a slab of silicon of that width needs about 2.3 times more, and it enters the layer correspondingly more slowly, at about $0.44v$). In steady growth the partners are therefore used up as material crosses the layer, and $K$ should be larger near the semiconductor than near the oxide. Part (h) estimates the effect of prescribed gradients and bounds it. The actual shape depends on how completely the partners are used up within the layer: if $K$ is proportional to their density and $\int K\,dx$ is held fixed, $k$ falls by about 16% when 90% of them are used and by about 26% when 99% are used. These figures assume that the material crosses the layer at one uniform speed, so that $K(x)\propto1-fJ(x)/J(0)$, with $f$ the fraction used. If the material expands by the factor 2.3 as it oxidises, with its speed rising in proportion to the fraction oxidised, $K$ is further divided by $1+1.3fJ(x)/J(0)$ and the falls become roughly 20% and 29%. An inert oxide and $v=J/N$ require $f$ close to 1, where the fall keeps growing slowly towards the bound of part (h): about 31% at uniform speed and 33% with expansion when 99.9% are used, and about 36% and 38% when one partner in a million is left.

## (g) Find the apparent activation energy

**Question.** Let $K\propto e^{-\beta E_K}$ and $D\propto e^{-\beta E_D}$, with $\beta=1/k_BT$ and $w$ fixed. Find $E=-d\ln k/d\beta$.

**Solution.** Take the logarithm of the result in (b):
$$\ln k=\tfrac12\ln D+\tfrac12\ln K+\ln\tanh\varphi .$$
The last term varies with $\varphi$ as
$$\frac{d\ln\tanh\varphi}{d\ln\varphi}=\frac{\varphi}{\tanh\varphi\,\cosh^2\varphi}=\frac{\varphi}{\sinh\varphi\cosh\varphi}=\frac{2\varphi}{\sinh2\varphi}.$$
Since $\ln\varphi=\ln w+\frac12\ln K-\frac12\ln D$, we have $-d\ln\varphi/d\beta=\frac12(E_K-E_D)$. Therefore
$$E=\frac{E_K+E_D}{2}+(E_K-E_D)\frac{\varphi}{\sinh2\varphi}.$$
For $\varphi\to0$ the last fraction tends to $1/2$ and $E\to E_K$. For $\varphi\to\infty$ it vanishes and $E$ becomes the mean of the two energies, as $\sqrt{DK}$ requires.

With the chosen values $E_K=2.0$ eV and $E_D=1.2$ eV, the model gives:

| $T$ (K) | $\varphi$ | $k$ (nm/s) | $E$ (eV) |
|---|---|---|---|
| 1173 | 0.92 | 2088 | 1.84 |
| 1273 | 1.25 | 8483 | 1.77 |
| 1373 | 1.63 | 26792 | 1.70 |

Here $E_K>E_D$, so heating raises $K$ by a larger factor than $D$, and $\varphi$ grows. The fraction $\varphi/\sinh2\varphi$ then falls, and $E$ falls with it. For $E_K<E_D$ the fraction rises but its coefficient is negative, so $E$ falls on heating in that case too: $dE/d\beta=-\frac12(E_K-E_D)^2\varphi\,\frac{d}{d\varphi}(\varphi/\sinh2\varphi)\ge0$. An Arrhenius plot of $k$ is slightly curved although $K$ and $D$ each follow a single exponential.

## (h) Judge the model against a real interface

**Question.** Which neglected effects matter most for these numbers, and how does the example compare with dry oxidation of silicon?

**Solution.** First consider a reaction rate that varies across the layer. Let $c_1$ and $c_2$ be profiles for rates $K_1(x)$ and $K_2(x)$, both with $c(0)=1$ and a closed back face. Multiply $Dc_2''=K_2c_2$ by $c_1$ and $Dc_1''=K_1c_1$ by $c_2$, then subtract:
$$D(c_1c_2'-c_2c_1')'=(K_2-K_1)c_1c_2 .$$
Integrate from $0$ to $w$. The left side vanishes at $w$, and at the entrance $k=-Dc'(0)$, so
$$k_2-k_1=\int_0^w(K_2-K_1)\,c_1c_2\,dx .$$
Both profiles fall towards the back. Moving reactivity backwards at fixed $\int K\,dx$ therefore lowers $k$. Replacing the uniform rate by $2Kx/w$ changes $k$ by $-17.5\%$; the reversed ramp $2K(1-x/w)$ changes it by $+14.2\%$. Steeper gradients do more. In the extreme case, with all reactivity at the back face, $1/k=w/D+1/(Kw)$ gives $k=4878$ nm/s, a change of $-42.5\%$.

Stress from the volume expansion of the oxide can slow both transport and reaction. A rough stress of 0.3 GPa and a rough activation volume of 0.02 nm³ give an energy of 0.037 eV. At $k_BT=0.110$ eV the slowing factor is $e^{-0.0374/0.1097}=0.71$. Applied to $D$ alone, it lowers $k$ by 10%. Applied to $D$ and $K$ together, it leaves $\varphi$ unchanged and multiplies $k$ by 0.71, a fall of 29%. These figures treat the 0.3 GPa as a pressure. If it is instead the in-plane stress of a flat film, the pressure is two thirds of it, the factor is 0.80, and the two falls are 7% and 20%.

The continuum description is also strained in a layer 1 nm wide. For hops of 0.5 nm, two sites at the centres of two equal cells give a $k$ lower by 5.2%. Sites at $0$, $w/2$ and $w$, with half weight on the two faces, give one higher by 4.1%. Crowding among oxidant molecules is negligible by comparison: the layer holds at most $5\times10^{-5}$ of them per nm².

Set beside real dry oxidation of silicon, the growth rate of 0.72 nm/min has the usual order of magnitude, as it should, since the layer parameters were chosen to give a $k$ of the usual size. That size is near the one for (111) silicon; on (100) the linear rate constant, which in the model is the growth velocity $SkC^*/N$ of part (e) at $X\to0$, is about 1.7 times smaller. The agreement is no evidence for the model. The classic single-exponential fit to the measured linear rate constant has an activation energy near 2.0 eV, above the 1.70 to 1.84 eV of part (g); fits over narrower temperature ranges differ from this value, and larger values have been reported at higher temperature, a trend opposite to that of part (g). This gap depends on the chosen $E_K$ and $E_D$. With $E_K=2.33$ eV the formula of (g) gives 2.0 eV at 1273 K, ranging from 2.14 eV at 1173 K to 1.87 eV at 1373 K. With $E_K=2.0$ eV and $E_D=1.69$ eV, the barrier that makes $D$ 87.5 times smaller than $D_{ox}$ at the same prefactor if $D_{ox}$ has a barrier of 1.2 eV, it gives 1.91 eV at 1273 K. The comparison also treats $SC^*$ as independent of temperature; $C^*\propto1/T$ alone would lower the activation energy of $SkC^*/N$ by $k_BT=0.11$ eV. In dry oxygen the measured constant grows less than linearly with pressure, which a first-order law does not reproduce: there $k$ is independent of pressure, and $SkC^*/N$ is proportional to it whenever $C^*$ is. The layer diffusivity is a flagged assumption: it is almost ninety times smaller than the rough bulk-oxide value, and using that value instead would raise $k$ by 46%. A strongly reactive back face, which raises $k$ by up to 39% in part (d), or a solubility ratio $S$ far from 1 in part (e), can move the effective constant by as much as or more than the stress does. Among the effects of this part that lower $k$, with the rough inputs used, the two largest are stress acting on both $D$ and $K$ and a rate concentrated towards the back. Which is larger depends on the steepness of the gradient and on the activation volumes. With $X/D_{ox}$ held fixed, the stress raises the total resistance at 50 nm from $1.89\times10^{-4}$ to about $2.37\times10^{-4}$ s/nm and lowers the growth rate by about 20%; if $D_{ox}$ is slowed by the same factor, the fall is 29%. Very thin dry oxides on silicon grow faster than this series-resistance law predicts, so the example should not be extended to the first few tens of nanometres.

## Table of computed values

```
Temperature: 1273 K
Oxidant pressure: 760 Torr
Thermal energy: 0.1097 eV
Layer width w: 1.00 nm
Layer diffusivity D: 8000 nm^2/s
Consumption rate K: 12500 1/s
Decay length sqrt(D/K): 0.800 nm
phi: 1.2500 (no unit)
tanh(phi): 0.8483 (no unit)
Thick-layer value sqrt(DK): 10000 nm/s
Thin-layer value K*w: 12500 nm/s
k, formula: 8482.8 nm/s
k, direct integration: 8482.8 nm/s
k, converted: 3.878e-12 atomic units
C(w)/C(0): 0.5295 (no unit)
Front-half consumption: 58.4 %
Thin-limit coefficient: 0.3330 (no unit)
Thick-limit deficit at phi=4: 6.707e-04 (no unit)
k, perfectly absorbing back: 11789 nm/s
Oxide diffusivity, rough: 7.0e+05 nm^2/s
Oxidant solubility, rough: 5.0e-05 1/nm^3
O2 built into oxide, rough: 22 1/nm^3
Oxide thickness X: 50 nm
Oxide resistance X/D_ox: 7.143e-05 s/nm
Interface resistance 1/k: 1.179e-04 s/nm
Oxidant flux: 0.2641 1/(nm^2 s)
Growth velocity: 0.01201 nm/s
Growth velocity, converted: 0.720 nm/min
Equal-resistance thickness: 82.5 nm
Activation energies E_K, E_D: 2.00, 1.20 eV
At 1173 K: phi=0.916, k=2088 nm/s, E=1.841 eV
At 1273 K: phi=1.250, k=8483 nm/s, E=1.765 eV
At 1373 K: phi=1.630, k=26792 nm/s, E=1.700 eV
Layer relaxation time: 31.0 microseconds
Oxide diffusion time X^2/D_ox: 3.57 ms
Time to grow one layer width: 83.3 s
Stress, rough: 0.3 GPa
Activation volume, rough: 0.020 nm^3
Stress energy: 0.0374 eV
Stress slowing factor: 0.711 (no unit)
k change, stress on D: -10.4 %
k change, stress on D and K: -28.9 %
k change, K rising to back: -17.5 %
k change, K falling to back: +14.2 %
Hop length: 0.50 nm
k change, sites inside cells: -5.2 %
k change, sites on faces: +4.1 %
Back-face constant tried: 1000 nm/s
k change, reactive back: +3.0 %
Drift number v*w/D: 1.50e-06 (no unit)
Relative k change, drift: -5.1e-07 (no unit)
Oxidant per layer area, at most: 5.0e-05 1/nm^2
k if layer had D_ox: 12426 nm/s
```
